# The $f$-sum rule in TDDFT with static kernels and nonlocal pseudopotentials: a program that tests the result

```python
"""f-sum rule in TDDFT. Tested:
(1) [G,[T,F]] = G'F' symbolically;
(2) 1D model: 1/u^2 and 1/u^4 tails of the real-space Dyson solution against
    commutator quadratures, with a nonlocal projector and several static kernels;
(3) TDHF: the exchange kernel cancels the Fock commutator;
(4) Rb-like radial pseudo-atom: sum f = 1 + Delta for every static kernel,
    velocity operator, stability condition, Tamm-Dancoff violation."""
import numpy as np
import sympy as sp
from scipy.special import erf
from scipy.constants import physical_constants as pc

EV = pc["Hartree energy in eV"][0]
ANG = pc["Bohr radius"][0] * 1e10

def sinc_T(k, h):   # kinetic matrix element for index difference k
    ks = np.where(k == 0, 1, k).astype(float)
    return np.where(k == 0, np.pi**2 / 6, (1 - 2 * (np.abs(k) % 2)) / ks**2) / h**2

def sinc_D(k, h):   # first-derivative matrix element
    ks = np.where(k == 0, 1, k).astype(float)
    return np.where(k == 0, 0.0, (1 - 2 * (np.abs(k) % 2)) / ks) / h

# ---------- (1) symbolic double commutator
s = sp.symbols("s")
Fs, Gs, ps = [sp.Function(n)(s) for n in ("F", "G", "psi")]
Tk = lambda g: -sp.diff(g, s, 2) / 2
cTF = lambda g: Tk(Fs * g) - Fs * Tk(g)
assert sp.expand(Gs * cTF(ps) - cTF(Gs * ps) - Fs.diff(s) * Gs.diff(s) * ps) == 0

# ---------- (2) 1D model, 4 electrons, closed shell
h, n, nocc = 0.3, 71, 2
idx = np.arange(n)
x = (idx - n // 2) * h
kd = idx[:, None] - idx[None, :]
dx = x[:, None] - x[None, :]
hloc = sinc_T(kd, h) + np.diag(0.125 * x**2 + 0.3 * np.exp(-(x - 1)**2))
b = np.exp(-(x - 0.5)**2 / 2); b /= np.linalg.norm(b)
V = 0.4 * np.outer(b, b)
e, c = np.linalg.eigh(hloc + V)
gam = 2 * c[:, :nocc] @ c[:, :nocc].T
cell = np.diag(gam)                                   # electrons per grid cell
P = np.einsum("xi,xa->xia", c[:, :nocc], c[:, nocc:]).reshape(n, -1)
om = (e[None, nocc:] - e[:nocc, None]).ravel()
w = 1 / np.sqrt(dx**2 + 1)
rng = np.random.default_rng(1)
basis = np.array([np.cos(0.5 * k * x + rng.uniform(0, 6)) for k in range(6)])
R = rng.normal(size=(6, 6)); R = 0.15 * (R + R.T)
kernels = {"soft Coulomb": w, "soft - 0.5 delta": w - 0.5 * np.eye(n) / h,
           "random smooth": basis.T @ R @ basis}
q = 1.3
pairs = {"x,x": (x, x, 1 + 0 * x, 1 + 0 * x),
         "cos,cos": (np.cos(q*x), np.cos(q*x), -q*np.sin(q*x), -q*np.sin(q*x)),
         "x^2,cos": (x**2, np.cos(q*x), 2*x, -q*np.sin(q*x))}
def chis(u): return -(P * (4 * om / (om**2 + u**2))) @ P.T
def chi(u, f):
    cs = chis(u)
    return np.linalg.solve(np.eye(n) - cs @ f, cs)
u1, u2 = 100.0, 200.0
m = -sinc_D(kd, h) @ cell - 2 * np.sum(gam * V * dx, axis=1)   # M1 acting on x
print("1D model: N=4, h=0.3 bohr, 71 points, projector 0.4 Ha, q=1.3 1/bohr")
print("1D v = 0.125x^2+0.3exp(-(x-1)^2) Ha, beta ~ exp(-(x-0.5)^2/2), u=100,200 Ha")
chs = {kn: (chi(u1, f), chi(u2, f)) for kn, f in kernels.items()}
for pn, (G, F, dG, dF) in pairs.items():
    loc = np.sum(cell * dG * dF)
    nl = -np.sum(gam * V * (G[:, None] - G[None, :]) * (F[:, None] - F[None, :]))
    tails = []
    for kn in kernels:
        c1, c2 = chs[kn]
        t = (4 * (-u2**2 * G @ c2 @ F) - (-u1**2 * G @ c1 @ F)) / 3
        assert abs(t - loc - nl) < 1e-5      # Richardson remainder ~ M5/u^4
        tails.append(t)
    print(f"1D M1[{pn}] (a.u.): local {loc:.6f} NL {nl:.6f} sum {loc+nl:.6f}")
    print("   Dyson tails, 3 kernels (a.u.): " + " ".join(f"{t:.6f}" for t in tails))
for kn, f in kernels.items():
    c1, c2 = chs[kn]
    d4 = (4 * u2**4 * x @ (c2 - chis(u2)) @ x - u1**4 * x @ (c1 - chis(u1)) @ x) / 3
    assert abs(d4 - m @ f @ m) < 1e-5
    print(f"1D S2 shift, {kn} (Ha^2): Dyson {d4:.6f} formula {m @ f @ m:.6f}")

# ---------- (3) self-consistent HF and TDHF in the local 1D model
g = gam.copy()
for it in range(2000):
    eh, ch = np.linalg.eigh(hloc + np.diag(w @ np.diag(g)) - 0.5 * g * w)
    gnew = 2 * ch[:, :nocc] @ ch[:, :nocc].T
    res = np.abs(gnew - g).max()
    g = 0.5 * (g + gnew)
    if res < 1e-10:
        break
assert res < 1e-10
co, cv = ch[:, :nocc], ch[:, nocc:]
nv = n - nocc; npair = nocc * nv
Ph = np.einsum("xi,xa->xia", co, cv).reshape(n, -1)
iajb = (Ph.T @ w @ Ph).reshape(nocc, nv, nocc, nv)
Wij = np.einsum("xi,xj,xy->ijy", co, co, w)
ijab = np.einsum("ijy,ya,yb->iajb", Wij, cv, cv, optimize=True)
oh = (eh[None, nocc:] - eh[:nocc, None]).ravel()
A = np.diag(oh) + (2 * iajb - ijab).reshape(npair, npair)
B = (2 * iajb - iajb.transpose(0, 3, 2, 1)).reshape(npair, npair)
lam, U = np.linalg.eigh(A - B)
assert lam.min() > 0
rt = (U * np.sqrt(lam)) @ U.T
xo = Ph.T @ x
_, Z = np.linalg.eigh(rt @ (A + B) @ rt)
S_tdhf = np.sum(4 * (Z.T @ rt @ xo)**2)
S_orb = np.sum(4 * oh * xo**2)
Dx = 2 * np.sum((gnew / 2)**2 * w * dx**2)
assert abs(S_orb - 4 - Dx) < 1e-6 and abs(S_tdhf - 4) < 1e-6
print(f"1D HF (dimensionless): orbital sum {S_orb:.6f}, Delta_x {Dx:.6f}, TDHF sum {S_tdhf:.6f}")

# ---------- (4) Rb-like pseudo-atom; r_i=(i-1/2)h, u_s odd and u_p even in r
h, n = 0.3, 200
i = np.arange(1, n + 1); r = (i - 0.5) * h
km, kp = i[:, None] - i[None, :], i[:, None] + i[None, :] - 1
rloc, rs, rp = 1.0, 1.8, 2.0
es, ep = -4.18 / EV, -2.60 / EV
vloc = -erf(r / (np.sqrt(2) * rloc)) / r
Hs0 = sinc_T(km, h) - sinc_T(kp, h) + np.diag(vloc)
Hp0 = sinc_T(km, h) + sinc_T(kp, h) + np.diag(vloc + 1 / r**2)
bs = r * np.exp(-r**2 / (2 * rs**2)); bs /= np.linalg.norm(bs)
bp = r**2 * np.exp(-r**2 / (2 * rp**2)); bp /= np.linalg.norm(bp)
hs = -1 / (bs @ np.linalg.solve(Hs0 - es * np.eye(n), bs))
hp = -1 / (bp @ np.linalg.solve(Hp0 - ep * np.eye(n), bp))
Es, Cs = np.linalg.eigh(Hs0 + hs * np.outer(bs, bs))
Hp = Hp0 + hp * np.outer(bp, bp)
Ep, Cp = np.linalg.eigh(Hp)
assert abs(Es[0] - es) < 1e-9 and abs(Ep[0] - ep) < 1e-9   # targets are the lowest levels
us = Cs[:, 0] * np.sign(Cs[:, 0].sum())
print(f"Rb model grid: h = {h} bohr, {n} points, box {n*h:.0f} bohr = {n*h*ANG:.2f} A")
print(f"r_loc, r_s, r_p = {rloc}, {rs}, {rp} bohr = {rloc*ANG:.3f}, {rs*ANG:.3f}, {rp*ANG:.3f} A")
print(f"eps_s = {es:.6f} Ha = -4.18 eV, eps_p = {ep:.6f} Ha = -2.60 eV")
print(f"h_s = {hs:.6f} Ha = {hs*EV:.4f} eV, h_p = {hp:.6f} Ha = {hp*EV:.4f} eV")
print(f"<r> of s orbital = {us @ (r*us):.4f} bohr = {us @ (r*us)*ANG:.4f} A")
Ip, I2, I0 = bp @ (r * us), us @ (r**2 * bs), bs @ us
Dp, Ds = 2 / 3 * hp * Ip**2, -2 / 3 * hs * I2 * I0
S0 = 1 + Dp + Ds
print(f"<beta_p|r|u> = {Ip:.5f} bohr, <u|r^2|beta_s> = {I2:.5f} bohr^2, <beta_s|u> = {I0:.5f}")
print(f"Delta_p = {Dp:.6f}, Delta_s = {Ds:.6f}, Delta = {Dp+Ds:.6f}, 1+Delta = {S0:.6f}")
# control: local Hamiltonian gives exactly 1
E0, C0 = np.linalg.eigh(Hs0); E1, C1 = np.linalg.eigh(Hp0)
Sloc = np.sum(2 / 3 * (E1 - E0[0]) * (C1.T @ (r * C0[:, 0]))**2)
assert abs(Sloc - 1) < 1e-8
print(f"control, projectors off: sum f = {Sloc:.8f}")

d = r * us / np.sqrt(3); om = Ep - Es[0]; z = Cp.T @ d
# velocity form
du = (sinc_D(km, h) - sinc_D(kp, h)) @ us
vel_p = -Cp.T @ (du - us / r) / np.sqrt(3)
vel_nl = Cp.T @ (bp * hp * Ip - r * bs * hs * I0) / np.sqrt(3)
assert np.abs(om * z - vel_p - vel_nl).max() < 1e-7
print(f"KS first line: omega = {om[0]:.6f} Ha = {om[0]*EV:.4f} eV, |z| = {abs(z[0]):.5f} bohr = {abs(z[0])*ANG:.4f} A")
print(f"f_1 length {2*om[0]*z[0]**2:.6f}, bare p {2*vel_p[0]**2/om[0]:.6f}, p+i[V,r] {2*(vel_p+vel_nl)[0]**2/om[0]:.6f}")
print(f"sum f with bare p = {np.sum(2*vel_p**2/om):.6f}")

# kernels in the l=1 channel, K on the radial grid (kink-corrected r</r>^2)
Gm = np.minimum.outer(r, r) / np.maximum.outer(r, r)**2 - np.diag(h / (4 * r**2))
KH = np.outer(us, us) * Gm / 3
vx = -(6 * us**2 / (h * 4 * np.pi * r**2) / np.pi)**(1 / 3)
Kx = np.diag(vx / 3)
H = Hp - Es[0] * np.eye(n); sq = np.sqrt(om)
def alpha_iu(u, K):   # linear solve, no sum over excited states
    return 2 * d @ np.linalg.solve(H @ (H + 2 * K) + u**2 * np.eye(n), H @ d)
for name, K in (("none", 0 * KH), ("Hartree", KH), ("H+LSDAx", KH + Kx), ("4*fx", 4 * Kx)):
    Kab = Cp.T @ K @ Cp
    O2, Fv = np.linalg.eigh(np.diag(om**2) + 2 * np.outer(sq, sq) * Kab)
    f = 2 * (Fv.T @ (sq * z))**2
    assert abs(f.sum() - S0) < 1e-8
    if name == "4*fx":
        real = f[O2 > 0].sum()
        assert O2[0] < 0 and real < S0 - 1e-3
        print(f"[{name}] lowest Omega^2 = {O2[0]:.6f} Ha^2, sum f all = {f.sum():.6f}, real only = {real:.6f}")
        continue
    assert O2[0] > 0
    S2 = f @ O2; a0 = alpha_iu(0.0, K)
    assert abs(a0 - np.sum(f / O2)) < 1e-6 * a0
    tl = []
    for u in (0.1, 1.0, 10.0):
        t = u**2 * alpha_iu(u, K); tl.append(t)
        assert -1e-8 < S0 - t < S2 / u**2 + 1e-8
    Ot, Xt = np.linalg.eigh(np.diag(om) + Kab)
    Stda = np.sum(2 * Ot * (Xt.T @ z)**2)
    assert abs(Stda - S0 - 2 * d @ K @ d) < 1e-8
    if name == "Hartree":
        assert Stda - S0 > 1e-2
    print(f"[{name}] Omega_1 = {np.sqrt(O2[0]):.6f} Ha = {np.sqrt(O2[0])*EV:.4f} eV, f_1 = {f[0]:.5f}")
    print(f"   alpha(0) = {a0:.2f} bohr^3 = {a0*ANG**3:.2f} A^3, sum f = {f.sum():.6f}, S2 = {S2:.6f} Ha^2")
    print("   u^2 alpha(iu), u = 0.1, 1, 10 Ha: " + ", ".join(f"{t:.6f}" for t in tl))
    print(f"   TDA sum f = {Stda:.6f}, 2 z K z = {2 * d @ K @ d:.6f}")
print("ALL CHECKS PASSED")
```

Running it gives:

```
1D model: N=4, h=0.3 bohr, 71 points, projector 0.4 Ha, q=1.3 1/bohr
1D v = 0.125x^2+0.3exp(-(x-1)^2) Ha, beta ~ exp(-(x-0.5)^2/2), u=100,200 Ha
1D M1[x,x] (a.u.): local 4.000000 NL -0.510686 sum 3.489314
   Dyson tails, 3 kernels (a.u.): 3.489314 3.489314 3.489314
1D M1[cos,cos] (a.u.): local 3.586421 NL -0.437191 sum 3.149230
   Dyson tails, 3 kernels (a.u.): 3.149230 3.149230 3.149230
1D M1[x^2,cos] (a.u.): local -6.104187 NL 0.953446 sum -5.150741
   Dyson tails, 3 kernels (a.u.): -5.150741 -5.150741 -5.150741
1D S2 shift, soft Coulomb (Ha^2): Dyson 0.743041 formula 0.743041
1D S2 shift, soft - 0.5 delta (Ha^2): Dyson 0.212458 formula 0.212458
1D S2 shift, random smooth (Ha^2): Dyson -0.018317 formula -0.018317
1D HF (dimensionless): orbital sum 7.736085, Delta_x 3.736085, TDHF sum 4.000000
Rb model grid: h = 0.3 bohr, 200 points, box 60 bohr = 31.75 A
r_loc, r_s, r_p = 1.0, 1.8, 2.0 bohr = 0.529, 0.953, 1.058 A
eps_s = -0.153612 Ha = -4.18 eV, eps_p = -0.095548 Ha = -2.60 eV
h_s = 0.164634 Ha = 4.4799 eV, h_p = 0.056279 Ha = 1.5314 eV
<r> of s orbital = 4.1629 bohr = 2.2029 A
<beta_p|r|u> = 2.78920 bohr, <u|r^2|beta_s> = 5.34173 bohr^2, <beta_s|u> = 0.74131
Delta_p = 0.291889, Delta_s = -0.434618, Delta = -0.142729, 1+Delta = 0.857271
control, projectors off: sum f = 1.00000000
KS first line: omega = 0.058064 Ha = 1.5800 eV, |z| = 2.68185 bohr = 1.4192 A
f_1 length 0.835226, bare p 1.114719, p+i[V,r] 0.835226
sum f with bare p = 1.197488
[none] Omega_1 = 0.058064 Ha = 1.5800 eV, f_1 = 0.83523
   alpha(0) = 249.46 bohr^3 = 36.97 A^3, sum f = 0.857271, S2 = 0.003523 Ha^2
   u^2 alpha(iu), u = 0.1, 1, 10 Ha: 0.634073, 0.854010, 0.857235
   TDA sum f = 0.857271, 2 z K z = 0.000000
[Hartree] Omega_1 = 0.075711 Ha = 2.0602 eV, f_1 = 0.72170
   alpha(0) = 134.89 bohr^3 = 19.99 A^3, sum f = 0.857271, S2 = 0.006793 Ha^2
   u^2 alpha(iu), u = 0.1, 1, 10 Ha: 0.511699, 0.850797, 0.857203
   TDA sum f = 1.293810, 2 z K z = 0.436539
[H+LSDAx] Omega_1 = 0.059827 Ha = 1.6280 eV, f_1 = 0.81226
   alpha(0) = 230.61 bohr^3 = 34.17 A^3, sum f = 0.857271, S2 = 0.003845 Ha^2
   u^2 alpha(iu), u = 0.1, 1, 10 Ha: 0.618098, 0.853670, 0.857232
   TDA sum f = 0.903848, 2 z K z = 0.046577
[4*fx] lowest Omega^2 = -0.034093 Ha^2, sum f all = 0.857271, real only = 0.004190
ALL CHECKS PASSED
```
